**Charge and spin pumped by a rotating magnetization**

A magnet with direction m(t) and scattering matrix S = s_up P_up + s_dn P_dn, where P_up and P_dn project spin along +m and −m, pumps no charge into normal leads to first order in the rate of change of m. The orbital matrices s_up and s_dn do not depend on m, and the spin current is set by g_r + i g_i = Tr_l[1 − s_up s_dn†], with the trace taken over the channels of lead l. For a three-lead ring with flux, the program asserts that the full spin scattering matrix has the projector form, that the finite-difference emissivity has zero spin trace, and that its spin part follows the mixing formula. It also solves steady precession in the rotating frame and asserts that charge grows as the square of the frequency and spin linearly; the output gives powers 1.999 and 0.999. Changing exchange strength, spin-orbit hopping and a non-collinear texture are asserted to pump charge. For a 2 nm model film at 10 GHz with a 5 degree cone, the output shows g_r = 11.2 nm⁻², a dc spin current of 1.36 × 10⁴ A/cm² in charge units, and a second-order charge current about 5 × 10⁻⁶ of that. With rough Pt values, a spin-diffusion formula with the bare mixing conductance leaves 82 percent of the spin current after backflow and gives a mean in-plane inverse spin Hall current of about 170 A/cm². Neither number is a reliable estimate: the bare conductance includes the contact resistance of the open channels, and subtracting it turns the factor into about 1.4, so these inputs do not fix the reduction. Without backflow the same Pt values give about 200 A/cm², which serves as an upper estimate.

## Verification by program

```python
"""
Result under test: a magnet whose direction m(t) turns, with scattering matrix
S = s_up P_up + s_dn P_dn, P_up/dn = (1 +- sigma.m)/2, pumps no charge into any
normal lead to first order in the rate of change of m.  The 2x2 particle current
into lead l is J_l = (i/2 pi) Tr_l[(dS/dt) S^dagger]; its spin trace vanishes and
J_l = [g_r sigma.(m x dm/dt) + g_i sigma.dm/dt]/(4 pi),
g_r + i g_i = Tr_l[1 - s_up s_dn^dagger].
Symbols: s_up, s_dn orbital scattering matrices for spin along +m and -m;
Tr_l trace over the channels of lead l; sigma Pauli matrices.
Ring model: energies in units of the hopping, hbar = 1.  Film model: eV and nm.
"""
import numpy as np
from scipy import constants as const

PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
ONE = np.eye(2)


def sigma_dot(vector):
    return np.tensordot(vector, PAULI, axes=1)


def direction(theta, phi):
    return np.array([np.sin(theta) * np.cos(phi),
                     np.sin(theta) * np.sin(phi), np.cos(theta)])


def dagger(matrix):
    return np.conj(np.swapaxes(matrix, -1, -2))


def scattering(H, energy, orbitals, lead_energy, hop=1.0):
    """S matrix of region H with a semi-infinite chain on each listed orbital."""
    energy = np.asarray(energy, dtype=float)
    k = np.arccos(-np.asarray(lead_energy) / (2 * hop))
    A = energy[..., None, None] * np.eye(len(H)) - H.astype(complex)
    A[..., orbitals, orbitals] += hop * np.exp(1j * k)
    G = np.linalg.inv(A)[..., orbitals, :][..., :, orbitals]
    root = np.sqrt(2 * hop * np.sin(k))
    return 1j * root[..., :, None] * G * root[..., None, :] - np.eye(len(orbitals))


# ---------------- ring with flux and three leads ----------------
SITES = 6
LEADS = np.array([0, 2, 4])
POTENTIAL = np.array([0.3, -0.5, 0.8, 0.1, -0.2, 0.6])
EXCHANGE = np.array([0.0, 1.2, 0.4, 0.9, 0.0, 0.7])
FLUX = 0.9
FERMI = 0.35


def ring_spin(directions, exchange=EXCHANGE, spin_orbit=0.0,
              energy=FERMI, omega=0.0):
    """Full spin S matrix; omega adds the rotating-frame term -omega sigma_z/2."""
    directions = np.broadcast_to(directions, (SITES, 3))
    H = np.zeros((2 * SITES, 2 * SITES), dtype=complex)
    for j in range(SITES):
        n = (j + 1) % SITES
        here, there = slice(2 * j, 2 * j + 2), slice(2 * n, 2 * n + 2)
        axis = direction(np.pi / 2, 2 * np.pi * j / SITES)
        turn = np.cos(spin_orbit) * ONE + 1j * np.sin(spin_orbit) * sigma_dot(axis)
        bond = -np.exp(1j * FLUX / SITES) * turn
        H[there, here] += bond
        H[here, there] += dagger(bond)
        H[here, here] += (POTENTIAL[j] * ONE - omega / 2 * PAULI[2]
                          - exchange[j] / 2 * sigma_dot(directions[j]))
    orbitals = np.array([2 * site + s for site in LEADS for s in (0, 1)])
    lead_energy = energy + omega / 2 * np.tile([1.0, -1.0], len(LEADS))
    return scattering(H, energy, orbitals, lead_energy)


def ring_scalar(spin, exchange=EXCHANGE):
    H = np.diag(POTENTIAL - spin * exchange / 2).astype(complex)
    hop = -np.exp(1j * FLUX / SITES) * np.roll(np.eye(SITES), 1, axis=0)
    return scattering(H + hop + dagger(hop), FERMI, LEADS,
                      np.full(len(LEADS), FERMI))


def lead_blocks(matrix):
    return np.array([matrix[2 * i:2 * i + 2, 2 * i:2 * i + 2]
                     for i in range(len(LEADS))])


def pumped(S_of_time, time, h=1e-4):
    """2x2 particle current into each lead from a finite difference of S."""
    dS = (S_of_time(time + h) - S_of_time(time - h)) / (2 * h)
    return lead_blocks(1j / (2 * np.pi) * dS @ dagger(S_of_time(time)))


def spin_trace(blocks):
    return np.trace(blocks, axis1=-2, axis2=-1).real


def mixing_form(g, m, m_dot):
    return (g.real * sigma_dot(np.cross(m, m_dot))
            + g.imag * sigma_dot(m_dot)) / (4 * np.pi)


s_up, s_dn = ring_scalar(+1), ring_scalar(-1)
ring_g = np.diag(np.eye(3) - s_up @ dagger(s_dn))

# Wave matching with full spin gives the spin-conserving projector form.
m_test = direction(0.8, 0.5)
S_test = ring_spin(m_test)
S_projector = (np.kron(s_up, (ONE + sigma_dot(m_test)) / 2)
               + np.kron(s_dn, (ONE - sigma_dot(m_test)) / 2))
assert np.allclose(S_test @ dagger(S_test), np.eye(6), atol=1e-10)
assert np.allclose(S_test, S_projector, atol=1e-10)
asymmetry = np.max(np.abs(np.abs(s_up) ** 2 - np.abs(s_up.T) ** 2))
assert asymmetry > 1e-3  # the case really lacks reciprocity


# Arbitrary motion of m: no charge, and the spin part has the mixing form.
def path(time):
    return direction(0.8 + 0.3 * np.sin(time), 0.5 + 1.1 * time)


t0, step = 0.4, 1e-4
path_rate = (path(t0 + step) - path(t0 - step)) / (2 * step)
J_path = pumped(lambda t: ring_spin(path(t)), t0)
J_formula = np.array([mixing_form(g, path(t0), path_rate) for g in ring_g])
assert np.allclose(J_path, J_formula, atol=1e-6)
charge_path = np.max(np.abs(spin_trace(J_path)))
assert charge_path < 1e-6
size_path = np.max(np.abs(J_path))
assert size_path > 1e-3


# Changing exchange strength: charge flows, given by the two orbital S matrices.
def strength(time):
    return EXCHANGE * (1 + 0.3 * time)


J_strength = pumped(lambda t: ring_spin(path(t), exchange=strength(t)), t0)
charge_strength = spin_trace(J_strength)
orbital_rate = np.zeros(3)
for spin in (+1, -1):
    ds = (ring_scalar(spin, strength(t0 + step))
          - ring_scalar(spin, strength(t0 - step))) / (2 * step)
    orbital_rate += np.diag(1j / (2 * np.pi) * ds
                            @ dagger(ring_scalar(spin, strength(t0)))).real
assert np.allclose(charge_strength, orbital_rate, atol=1e-6)
assert np.max(np.abs(charge_strength)) > 1e-4


# Charge per cycle with and without spin-orbit hopping, and for a texture.
def charge_per_cycle(spin_orbit):
    angles = 2 * np.pi * np.arange(48) / 48
    rates = [spin_trace(pumped(lambda p: ring_spin(direction(0.8, p),
                                                   spin_orbit=spin_orbit), a))
             for a in angles]
    return 2 * np.pi * np.mean(rates, axis=0)


cycle_plain = np.max(np.abs(charge_per_cycle(0.0)))
cycle_spin_orbit = np.max(np.abs(charge_per_cycle(0.6)))
assert cycle_plain < 1e-7
assert cycle_spin_orbit > 1e-6


def texture(phi):
    return np.array([direction(0.4 + 0.35 * j, phi + 0.9 * j)
                     for j in range(SITES)])


texture_charge = np.max(np.abs(spin_trace(
    pumped(lambda p: ring_spin(texture(p)), 0.0))))
assert texture_charge > 1e-5


# Steady precession solved in the rotating frame, without slow-motion expansion.
def rotating_current(omega, theta=0.8):
    nodes, weights = np.polynomial.legendre.leggauss(5)
    minus = np.kron(np.eye(3), np.diag([0.0, 1.0]))  # only this spin is filled
    total = np.zeros((6, 6), dtype=complex)
    for x, w in zip(nodes, weights):
        S = ring_spin(direction(theta, 0.0), energy=FERMI + omega * x / 2,
                      omega=omega)
        total += w * omega / 2 * (S @ minus @ dagger(S) - minus)
    return lead_blocks(total / (2 * np.pi))


w_small, w_large = 1e-3, 2e-3
J_small, J_large = rotating_current(w_small), rotating_current(w_large)
slow_limit = 2 * J_small / w_small - J_large / w_large
m0, m0_rate = direction(0.8, 0.0), np.array([0.0, np.sin(0.8), 0.0])
slow_formula = np.array([mixing_form(g, m0, m0_rate) for g in ring_g])
assert np.allclose(slow_limit, slow_formula, atol=1e-4)


def spin_z(blocks):
    return (blocks[:, 0, 0] - blocks[:, 1, 1]).real


charge_small = np.linalg.norm(spin_trace(J_small))
charge_large = np.linalg.norm(spin_trace(J_large))
spin_small = np.linalg.norm(spin_z(J_small))
spin_large = np.linalg.norm(spin_z(J_large))
charge_power = np.log2(charge_large / charge_small)
spin_power = np.log2(spin_large / spin_small)
assert abs(charge_power - 2) < 0.05
assert abs(spin_power - 1) < 0.02

# ---------------- film between two metal leads ----------------
SPACING = 0.25        # nm
HOP = 1.0             # eV
FILM_FERMI = -1.5     # eV from band centre
SPLITTING = 2.0       # eV
SEED_LEVEL = 1.0      # eV, one non-magnetic layer on the left
MAGNETIC_LAYERS = 8
FREQUENCY = 10e9      # Hz
CONE = np.radians(5.0)
TEMPERATURE = 300.0   # K
quantum = const.h * FREQUENCY / const.e  # eV

layers = MAGNETIC_LAYERS + 1
film_orbital = (-HOP * (np.eye(layers, k=1) + np.eye(layers, k=-1))
                + np.diag([SEED_LEVEL] + [0.0] * MAGNETIC_LAYERS))
film_magnet = np.diag([0.0] + [1.0] * MAGNETIC_LAYERS)


def normal_energies(grid, fermi):
    """Energy left for motion across the film, for each open transverse mode."""
    c = np.cos((np.arange(grid) + 0.5) * np.pi / grid)
    e = (fermi + 2 * HOP * (c[:, None] + c[None, :])).ravel()
    return e[np.abs(e) < 2 * HOP - quantum]


def film_mixing(grid, fermi=FILM_FERMI):
    """Open modes, total mixing and reflection-only mixing, right lead, 1/nm^2."""
    e = normal_energies(grid, fermi)
    ends = np.array([0, layers - 1])
    lead = np.stack([e, e], axis=-1)
    up, dn = [scattering(film_orbital - s * SPLITTING / 2 * film_magnet,
                         e, ends, lead, HOP) for s in (1, -1)]
    area = grid ** 2 * SPACING ** 2
    reflected = np.sum(up[:, 1, 1] * np.conj(dn[:, 1, 1]))
    passed = np.sum(up[:, 1, 0] * np.conj(dn[:, 1, 0]))
    return (len(e) / area, (len(e) - reflected - passed) / area,
            (len(e) - reflected) / area)


def film_spin(m, e, omega=0.0):
    H = (np.kron(film_orbital, ONE) - omega / 2 * np.kron(np.eye(layers), PAULI[2])
         - SPLITTING / 2 * np.kron(film_magnet, sigma_dot(m)))
    ends = np.array([0, 1, 2 * layers - 2, 2 * layers - 1])
    lead = e[:, None] + omega / 2 * np.array([1.0, -1.0, 1.0, -1.0])
    return scattering(H, e, ends, lead, HOP)


def film_rotating(grid):
    """Particles per cycle and nm^2 into (left up, left dn, right up, right dn)."""
    S = film_spin(direction(CONE, 0.0), normal_energies(grid, FILM_FERMI), quantum)
    out = np.sum(np.abs(S[:, :, [1, 3]]) ** 2, axis=2) - np.array([0, 1, 0, 1])
    return out.sum(axis=0) / (grid ** 2 * SPACING ** 2)


COARSE, FINE = 70, 140
modes, g_film, g_reflect = film_mixing(FINE)
modes_coarse, g_coarse, _ = film_mixing(COARSE)
assert abs(g_film.real / g_coarse.real - 1) < 0.02  # transverse grid error

# Emissivity of the film per radian of azimuth, from a finite difference.
e_film = normal_energies(FINE, FILM_FERMI)
dphi = 1e-4
dS_film = (film_spin(direction(CONE, dphi), e_film)
           - film_spin(direction(CONE, -dphi), e_film)) / (2 * dphi)
S_film = film_spin(direction(CONE, 0.0), e_film)
emissivity = (1j / (2 * np.pi) * np.sum(dS_film @ dagger(S_film), axis=0)
              [2:4, 2:4] / (FINE ** 2 * SPACING ** 2))
film_formula = mixing_form(g_film, direction(CONE, 0.0),
                           np.array([0.0, np.sin(CONE), 0.0]))
assert np.allclose(emissivity, film_formula, atol=1e-6)
film_trace = abs(np.trace(emissivity))
assert film_trace < 1e-8
branches = np.linalg.eigvalsh((emissivity + dagger(emissivity)) / 2)

flow = film_rotating(FINE)
flow_coarse = film_rotating(COARSE)
spin_per_cycle = flow[2] - flow[3]
charge_ratio = (flow[2] + flow[3]) / spin_per_cycle
charge_ratio_coarse = ((flow_coarse[2] + flow_coarse[3])
                       / (flow_coarse[2] - flow_coarse[3]))
assert abs(spin_per_cycle / (g_film.real * np.sin(CONE) ** 2) - 1) < 2e-3
assert abs(flow.sum()) < 1e-9   # what enters one lead leaves the other
assert abs(charge_ratio) < 1e-2

per_m2 = 1e18
spin_current = const.e * FREQUENCY * g_film.real * per_m2 * np.sin(CONE) ** 2
angular_flow = spin_current * const.hbar / (2 * const.e)  # J/m^2

# Thermal average of the mixing conductance.
thermal = const.k * TEMPERATURE / const.e
x_values = np.linspace(-8, 8, 17)
x_weights = 1 / np.cosh(x_values / 2) ** 2
g_thermal = np.sum([w * film_mixing(COARSE, FILM_FERMI + x * thermal)[1].real
                    for x, w in zip(x_values, x_weights)]) / x_weights.sum()
thermal_change = g_thermal / g_coarse.real - 1

# Rough Pt values for the effects outside the theorem.
PT_THICKNESS, PT_LENGTH = 10.0, 1.5   # nm
PT_CONDUCTIVITY = 5e6                 # S/m
PT_HALL_ANGLE = 0.1
PT_DIFFUSION = 2.0                    # cm^2/s
back_rate = (2 * const.e ** 2 / const.h * g_reflect.real * per_m2
             / PT_CONDUCTIVITY * 1e-9)  # 1/nm
ratio = PT_THICKNESS / PT_LENGTH
back_factor = 1 / (1 + back_rate * PT_LENGTH / np.tanh(ratio))
mean_fraction = back_factor * np.tanh(ratio / 2) / ratio
# Finite-volume solution of spin diffusion with pumping and backflow at one face.
cells = 800
h = PT_THICKNESS / cells
diffusion = (np.diag(np.full(cells + 1, 2 / h + h / PT_LENGTH ** 2))
             - np.eye(cells + 1, k=1) / h - np.eye(cells + 1, k=-1) / h)
diffusion[0, 0] = back_rate + 1 / h + h / (2 * PT_LENGTH ** 2)
diffusion[-1, -1] = 1 / h + h / (2 * PT_LENGTH ** 2)
source = np.zeros(cells + 1)
source[0] = 1.0
profile = np.linalg.solve(diffusion, source)
assert abs(1 - back_rate * profile[0] - back_factor) < 1e-4
assert abs((profile[0] - profile[-1]) / PT_THICKNESS - mean_fraction) < 1e-4
hall_current = PT_HALL_ANGLE * mean_fraction * spin_current
relaxation = (PT_LENGTH * 1e-9) ** 2 / (PT_DIFFUSION * 1e-4)
lag = 2 * np.pi * FREQUENCY * relaxation

print("RING, energies in units of the hopping, hbar = 1")
print(f"largest |T_ij - T_ji| for spin up: {asymmetry:.3f}")
for i, g in enumerate(ring_g):
    print(f"lead {i + 1}: g_r = {g.real:.4f}, g_i = {g.imag:.4f}")
print(f"general motion, largest element of J: {size_path:.4f}")
print(f"general motion, largest spin trace of J: {charge_path:.1e}")
print(f"changing exchange, largest charge rate: {np.max(np.abs(charge_strength)):.4f}")
print(f"electrons per cycle, no spin-orbit: {cycle_plain:.1e}")
print(f"electrons per cycle, spin-orbit angle 0.6 rad: {cycle_spin_orbit:.2e}")
print(f"non-collinear texture, charge per radian: {texture_charge:.2e}")
print(f"rotating frame, omega = {w_small}: charge norm {charge_small:.2e}")
print(f"rotating frame, omega = {w_small}: spin norm {spin_small:.2e}")
print(f"power of omega: charge {charge_power:.3f}, spin {spin_power:.3f}")
print("FILM, inputs")
print(f"lattice spacing {SPACING} nm, hopping {HOP} eV")
print(f"Fermi level {FILM_FERMI} eV from band centre, splitting {SPLITTING} eV")
print(f"magnetic layers {MAGNETIC_LAYERS}, thickness {MAGNETIC_LAYERS * SPACING} nm")
print(f"left non-magnetic layer level {SEED_LEVEL} eV")
print(f"frequency {FREQUENCY / 1e9:.0f} GHz, cone {np.degrees(CONE):.1f} degrees")
print(f"h f = {quantum * 1e6:.2f} micro-eV, sin^2(cone) = {np.sin(CONE) ** 2:.6f}")
print("FILM, results for the right lead")
print(f"open modes per spin: {modes:.3f} nm^-2")
print(f"g_r = {g_film.real:.3f} nm^-2, g_i = {g_film.imag:.3f} nm^-2")
print(f"g_r on the coarse grid: {g_coarse.real:.3f} nm^-2")
print(f"g_r from reflection alone: {g_reflect.real:.3f} nm^-2")
print(f"emissivity eigenvalues: {branches[0]:.5f}, {branches[1]:.5f} nm^-2 rad^-1")
print(f"emissivity spin trace: {film_trace:.1e} nm^-2 rad^-1")
print(f"spin up into lead: {flow[2]:.6f} per nm^2 and cycle")
print(f"spin down into lead: {flow[3]:.6f} per nm^2 and cycle")
print(f"dc spin current (times 2e/hbar): {spin_current / 1e4:.3e} A/cm^2")
print(f"dc angular momentum flow: {angular_flow:.3e} J/m^2")
print("NEGLECTED EFFECTS")
print(f"second-order charge/spin, fine grid: {charge_ratio:.1e}")
print(f"second-order charge/spin, coarse grid: {charge_ratio_coarse:.1e}")
print(f"second-order charge current: {abs(charge_ratio) * spin_current / 1e4:.1e} A/cm^2")
print(f"kT at {TEMPERATURE:.0f} K: {thermal * 1e3:.2f} meV")
print(f"thermal change of g_r: {100 * thermal_change:.2f} percent")
print(f"rough Pt: thickness {PT_THICKNESS} nm, spin diffusion length {PT_LENGTH} nm")
print(f"rough Pt: conductivity {PT_CONDUCTIVITY / 100:.0f} S/cm, Hall angle {PT_HALL_ANGLE}")
print(f"rough Pt: diffusion constant {PT_DIFFUSION} cm^2/s")
print(f"backflow factor from diffusion with bare g_r: {100 * back_factor:.1f} percent")
print(f"spin relaxation time: {relaxation * 1e15:.1f} fs, omega tau = {lag:.1e}")
print(f"mean in-plane inverse spin Hall current with that backflow factor: {hall_current / 1e4:.1f} A/cm^2")
print("ALL CHECKS PASSED")
```

Printed output:

```
RING, energies in units of the hopping, hbar = 1
largest |T_ij - T_ji| for spin up: 0.023
lead 1: g_r = 1.2531, g_i = -0.5864
lead 2: g_r = 0.5454, g_i = -0.6874
lead 3: g_r = 0.5739, g_i = -0.6270
general motion, largest element of J: 0.0793
general motion, largest spin trace of J: 2.5e-13
changing exchange, largest charge rate: 0.0375
electrons per cycle, no spin-orbit: 1.5e-13
electrons per cycle, spin-orbit angle 0.6 rad: 4.72e-02
non-collinear texture, charge per radian: 7.19e-03
rotating frame, omega = 0.001: charge norm 1.05e-08
rotating frame, omega = 0.001: spin norm 1.21e-04
power of omega: charge 1.999, spin 0.999
FILM, inputs
lattice spacing 0.25 nm, hopping 1.0 eV
Fermi level -1.5 eV from band centre, splitting 2.0 eV
magnetic layers 8, thickness 2.0 nm
left non-magnetic layer level 1.0 eV
frequency 10 GHz, cone 5.0 degrees
h f = 41.36 micro-eV, sin^2(cone) = 0.007596
FILM, results for the right lead
open modes per spin: 9.160 nm^-2
g_r = 11.208 nm^-2, g_i = 1.154 nm^-2
g_r on the coarse grid: 11.202 nm^-2
g_r from reflection alone: 9.503 nm^-2
emissivity eigenvalues: -0.07815, 0.07815 nm^-2 rad^-1
emissivity spin trace: 2.9e-14 nm^-2 rad^-1
spin up into lead: 0.042565 per nm^2 and cycle
spin down into lead: -0.042566 per nm^2 and cycle
dc spin current (times 2e/hbar): 1.364e+04 A/cm^2
dc angular momentum flow: 4.489e-08 J/m^2
NEGLECTED EFFECTS
second-order charge/spin, fine grid: -4.6e-06
second-order charge/spin, coarse grid: -4.6e-06
second-order charge current: 6.3e-02 A/cm^2
kT at 300 K: 25.85 meV
thermal change of g_r: -0.11 percent
rough Pt: thickness 10.0 nm, spin diffusion length 1.5 nm
rough Pt: conductivity 50000 S/cm, Hall angle 0.1
rough Pt: diffusion constant 2.0 cm^2/s
backflow factor from diffusion with bare g_r: 81.9 percent
spin relaxation time: 11.3 fs, omega tau = 7.1e-04
mean in-plane inverse spin Hall current with that backflow factor: 167.2 A/cm^2
ALL CHECKS PASSED
```
